# Dressed L0 in the Bethe-Salpeter Equation: Transition Weights and Satellites: a numerical check

```python
"""
Result under test, for the model below: L0(t) = -i G_c(t) G_v(-t), made
from dressed Green's functions, has a main transition of weight Z_v Z_c,
not 1. The remaining weight lies in boson satellites, because v is full
and c is empty in the ground state; in general the total resonant weight
is n_v (1 - n_c), which can be less than 1. The true pair function L also
contains a vertex factor, which can restore or remove weight in the main
line.

Model (hartree atomic units, spinless levels v and c, one boson):
H = ev*nv + ec*nc + Om*b^+b + (b+b^+)*(gc*nc - gv*h) - U*h*nc, h = 1-nv
ev, ec: bare levels; Om: boson energy; gv, gc: couplings; U: bare attraction.
The ground state has v full, c empty and no bosons.
All spectra are obtained by diagonalization in a truncated boson space.
"""
import math
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
ev, ec, Om, U = -0.45, 0.15, 0.60, 0.30
NB = 40


def solve_model(gv, gc):
    """Diagonalize H and return Lehmann poles and weights."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    one, sign, ib = np.eye(2), np.diag([1.0, -1.0]), np.eye(NB)
    cv = np.kron(np.kron(lower, one), ib)
    cc = np.kron(np.kron(sign, lower), ib)
    b = np.kron(np.eye(4), np.diag(np.sqrt(np.arange(1, NB)), 1))
    nv, nc = cv.T @ cv, cc.T @ cc
    h = np.eye(4 * NB) - nv
    H = (ev * nv + ec * nc + Om * b.T @ b
         + (b + b.T) @ (gc * nc - gv * h) - U * h @ nc)
    number = np.rint(np.diag(nv + nc)).astype(int)
    sector = {n: np.where(number == n)[0] for n in (0, 1, 2)}
    eig = {n: np.linalg.eigh(H[np.ix_(i, i)]) for n, i in sector.items()}
    E0 = eig[1][0][0]
    ground = np.zeros(4 * NB)
    ground[sector[1]] = eig[1][1][:, 0]
    assert abs(ground @ nv @ ground - 1) < 1e-10
    assert abs(ground @ nc @ ground) < 1e-10

    def lehmann(state, n):
        energies, vectors = eig[n]
        return energies - E0, (vectors.T @ state[sector[n]]) ** 2

    add_state, rem_state = cc.T @ ground, cv @ ground
    addition = lehmann(add_state, 2)
    rem_energy, rem_weight = lehmann(rem_state, 0)
    pair = lehmann(cc.T @ cv @ ground, 1)

    def green(x, which):
        """Green's function from a linear solve, without eigenvectors."""
        n, s = (2, add_state) if which == "c" else (0, rem_state)
        i = sector[n]
        block = H[np.ix_(i, i)]
        unit = np.eye(len(i))
        if which == "c":
            matrix = (x + E0) * unit - block
        else:
            matrix = (x - E0) * unit + block
        return s[i] @ np.linalg.solve(matrix, s[i])

    return addition, (-rem_energy, rem_weight), pair, green


def main_line(poles):
    """Energy and weight of the lowest pole with visible weight."""
    energy, weight = poles
    k = np.where(weight > 1e-6)[0][0]
    return energy[k], weight[k]


gv, gc = 0.30, 0.24
addition, removal, pair, green = solve_model(gv, gc)
Ea, wa = addition
Er, wr = removal
Ec, Zc = main_line(addition)
Ev, Zv = Er[0], wr[0]
EX, ZX = main_line(pair)
av, ac = (gv / Om) ** 2, (gc / Om) ** 2
a = av + ac
gap = Ec - Ev

# Quasiparticle energies and weights against displaced-oscillator formulas
assert abs(Ev - (ev + gv**2 / Om)) < 1e-9
assert abs(Ec - (ec - gc**2 / Om)) < 1e-9
assert abs(Zv - math.exp(-av)) < 1e-9
assert abs(Zc - math.exp(-ac)) < 1e-9
for n in range(4):
    assert abs(Er[n] - (Ev - n * Om)) < 1e-8
    assert abs(Ea[n] - (Ec + n * Om)) < 1e-8
    assert abs(wr[n] - math.exp(-av) * av**n / math.factorial(n)) < 1e-8
    assert abs(wa[n] - math.exp(-ac) * ac**n / math.factorial(n)) < 1e-8

# Z = 1/(1 - dSigma/dw), and 1 - dSigma/dw is the slope of 1/G at the pole
step = 1e-4
Zslope = {}
for which, energy, Z in (("v", Ev, Zv), ("c", Ec, Zc)):
    slope = (1 / green(energy + step, which)
             - 1 / green(energy - step, which)) / (2 * step)
    Zslope[which] = 1 / slope
    assert abs(Zslope[which] - Z) < 1e-6

# Group products of removal and addition weights by total boson number
delta = Ea[:, None] - Er[None, :]
product = wa[:, None] * wr[None, :]
order = np.rint((delta - gap) / Om).astype(int)
KMAX = 20
w0 = np.array([product[order == k].sum() for k in range(KMAX)])
d0 = gap + Om * np.arange(KMAX)
poisson = np.array([math.exp(-a) * a**k / math.factorial(k)
                    for k in range(KMAX)])
assert np.max(abs(w0 - poisson)) < 1e-8
first_moment = np.sum(product * delta)
assert abs(first_moment - (ec - ev)) < 1e-8
assert abs(w0.sum() - 1) < 1e-8

# L0 from its defining frequency integral; each G has broadening eta
eta, scale, points = 0.05, 0.5, 8000
theta = -np.pi / 2 + np.pi * (np.arange(points) + 0.5) / points
x = scale * np.tan(theta)
jac = scale / np.cos(theta) ** 2 * np.pi / points
Gv = (wr / (x[:, None] - Er - 1j * eta)).sum(axis=1)
conv_error = 0.0
for w in (0.1, gap, 0.6, gap + Om, 1.7):
    Gc = (wa / (x[:, None] + w - Ea + 1j * eta)).sum(axis=1)
    integral = -1j * np.sum(jac * Gc * Gv) / (2 * np.pi)
    formula = np.sum(poisson / (w - d0 + 2j * eta))
    conv_error = max(conv_error, abs(integral - formula))
assert conv_error < 1e-7

# True pair energy and weight, and the vertex factor in time
assert abs(EX - (ec - ev - U - (gc - gv) ** 2 / Om)) < 1e-9
assert abs(ZX - math.exp(-((gc - gv) / Om) ** 2)) < 1e-9
vertex_error = 0.0
for t in np.linspace(0.0, 30.0, 61):
    Gc_t = -1j * np.sum(wa * np.exp(-1j * Ea * t))
    Gv_minus_t = 1j * np.sum(wr * np.exp(1j * Er * t))
    L0_t = -1j * Gc_t * Gv_minus_t
    L_t = -1j * np.sum(pair[1] * np.exp(-1j * pair[0] * t))
    cross = 2 * gc * gv / Om**2
    factor = np.exp(1j * U * t - cross
                    * (np.exp(-1j * Om * t) + 1j * Om * t - 1))
    vertex_error = max(vertex_error, abs(L_t - L0_t * factor))
assert vertex_error < 1e-7


def L0(w):
    return np.sum(w0 / (w - d0))


def static_bse(kernel):
    """Lowest pole of L0/(1 - kernel*L0), found in two ways."""
    root_w = np.sqrt(w0)
    energies, vectors = np.linalg.eigh(
        np.diag(d0) + kernel * np.outer(root_w, root_w))
    energy, weight = energies[0], (root_w @ vectors[:, 0]) ** 2
    root = brentq(lambda w: 1 - kernel * L0(w),
                  gap - abs(kernel), gap - 1e-7, xtol=1e-13)
    derivative = -np.sum(w0 / (root - d0) ** 2)
    assert abs(root - energy) < 1e-9
    assert abs(-1 / (kernel**2 * derivative) - weight) < 1e-7
    return energy, weight


W = U - 2 * gc * gv / Om
E_qp = gap - W
assert abs(E_qp - EX) < 1e-9
E_dressed, Z_dressed = static_bse(-W)
assert E_dressed > EX + 0.01 and Z_dressed < ZX - 0.1
K_tuned = 1 / L0(EX)
E_tuned, Z_tuned = static_bse(K_tuned)
assert abs(E_tuned - EX) < 1e-9 and Z_tuned < ZX - 0.1

# Equal couplings cancel in the pair; opposite couplings add
cases = []
for gv2, gc2 in ((0.15, 0.15), (0.15, -0.15)):
    add2, rem2, pair2, _ = solve_model(gv2, gc2)
    weight0 = main_line(add2)[1] * rem2[1][0]
    weightX = main_line(pair2)[1]
    assert abs(weight0 - math.exp(-(gv2**2 + gc2**2) / Om**2)) < 1e-9
    assert abs(weightX - math.exp(-((gc2 - gv2) / Om) ** 2)) < 1e-9
    cases.append((gv2, gc2, weight0, weightX))
assert abs(cases[0][3] - 1) < 1e-9 and cases[0][2] < 0.9
assert cases[1][3] < cases[1][2]

print(f"Bare levels ev, ec: {ev:.2f}, {ec:.2f} hartree")
print(f"Boson energy Om: {Om:.2f} hartree")
print(f"Couplings gv, gc: {gv:.2f}, {gc:.2f} hartree")
print(f"Bare electron-hole attraction U: {U:.2f} hartree")
print(f"Boson basis states: {NB}")
print(f"Mean boson numbers av, ac, a: {av:.4f}, {ac:.4f}, {a:.4f}")
print(f"Quasiparticle Ev, Ec: {Ev:.4f}, {Ec:.4f} hartree")
print(f"Bare gap: {ec - ev:.4f} hartree")
print(f"Quasiparticle gap: {gap:.4f} hartree")
print(f"Quasiparticle gap converted: {gap * HARTREE_EV:.3f} eV")
print(f"Zv, Zc from eigenvectors: {Zv:.4f}, {Zc:.4f}")
print(f"Zv, Zc from slope of 1/G: {Zslope['v']:.4f}, {Zslope['c']:.4f}")
print(f"Product Zv*Zc: {Zv * Zc:.4f}")
for k in range(4):
    print(f"L0 line k={k}: energy {d0[k]:.4f} hartree, weight {w0[k]:.4f}")
print(f"L0 total satellite weight: {w0[1:].sum():.4f}")
print(f"L0 total weight: {w0.sum():.6f}")
print(f"L0 first moment: {first_moment:.4f} hartree")
print(f"Largest L0 convolution error: {conv_error:.1e} 1/hartree")
print(f"Largest vertex-factor error: {vertex_error:.1e}")
print(f"Static screened attraction W: {W:.4f} hartree")
print(f"True pair: energy {EX:.4f} hartree, weight {ZX:.4f}")
print(f"True pair energy converted: {EX * HARTREE_EV:.3f} eV")
print(f"True pair binding energy: {gap - EX:.4f} hartree")
print(f"Unit-weight L0, kernel -W: energy {E_qp:.4f} hartree, weight 1")
print(f"Dressed L0, kernel -W: energy {E_dressed:.4f} hartree")
print(f"Dressed L0, kernel -W: weight {Z_dressed:.4f}")
print(f"Dressed L0, kernel -W: binding {gap - E_dressed:.4f} hartree")
print(f"Tuned constant kernel: {K_tuned:.4f} hartree")
print(f"Dressed L0, tuned kernel: energy {E_tuned:.4f} hartree")
print(f"Dressed L0, tuned kernel: weight {Z_tuned:.4f}")
for gv2, gc2, weight0, weightX in cases:
    print(f"Case gv={gv2:.2f}, gc={gc2:.2f} hartree: "
          f"L0 weight {weight0:.4f}, true weight {weightX:.4f}")
print("every check passed")
```

Printed output:

```
Bare levels ev, ec: -0.45, 0.15 hartree
Boson energy Om: 0.60 hartree
Couplings gv, gc: 0.30, 0.24 hartree
Bare electron-hole attraction U: 0.30 hartree
Boson basis states: 40
Mean boson numbers av, ac, a: 0.2500, 0.1600, 0.4100
Quasiparticle Ev, Ec: -0.3000, 0.0540 hartree
Bare gap: 0.6000 hartree
Quasiparticle gap: 0.3540 hartree
Quasiparticle gap converted: 9.633 eV
Zv, Zc from eigenvectors: 0.7788, 0.8521
Zv, Zc from slope of 1/G: 0.7788, 0.8521
Product Zv*Zc: 0.6637
L0 line k=0: energy 0.3540 hartree, weight 0.6637
L0 line k=1: energy 0.9540 hartree, weight 0.2721
L0 line k=2: energy 1.5540 hartree, weight 0.0558
L0 line k=3: energy 2.1540 hartree, weight 0.0076
L0 total satellite weight: 0.3363
L0 total weight: 1.000000
L0 first moment: 0.6000 hartree
Largest L0 convolution error: 2.4e-15 1/hartree
Largest vertex-factor error: 2.0e-15
Static screened attraction W: 0.0600 hartree
True pair: energy 0.2940 hartree, weight 0.9900
True pair energy converted: 8.000 eV
True pair binding energy: 0.0600 hartree
Unit-weight L0, kernel -W: energy 0.2940 hartree, weight 1
Dressed L0, kernel -W: energy 0.3130 hartree
Dressed L0, kernel -W: weight 0.7018
Dressed L0, kernel -W: binding 0.0410 hartree
Tuned constant kernel: -0.0868 hartree
Dressed L0, tuned kernel: energy 0.2940 hartree
Dressed L0, tuned kernel: weight 0.7175
Case gv=0.15, gc=0.15 hartree: L0 weight 0.8825, true weight 1.0000
Case gv=0.15, gc=-0.15 hartree: L0 weight 0.8825, true weight 0.7788
every check passed
```
